# Logarithmic current-voltage law of a quantum point contact in broken-down oxide: verification in Python

```python
"""
Result under test: current of one spin-degenerate quantum point contact,
I = G0 { V + (1/alpha) ln[(1+exp(alpha(Phi-beta V))) /
                         (1+exp(alpha(Phi+(1-beta)V)))] },
with energies in eV and V in volts. G0 = 2e^2/h; Phi is the barrier top
above the equilibrium Fermi level; alpha = 2 pi/(hbar omega); beta is the
fraction of bias placing the upper chemical potential above the reference.
The barrier is Phi - kappa z^2 and kinetic = hbar^2/(2m) in eV nm^2.
Lengths are in nm, conductances in microsiemens, currents in microamperes.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit, gamma, jn_zeros, jv, kv

G0 = 2 * const.e**2 / const.h * 1e6
J_ZERO = jn_zeros(0, 1)[0]
J_NEXT = jn_zeros(1, 1)[0]


def kinetic_constant(mass_ratio):
    return const.hbar**2 / (2 * mass_ratio * const.m_e * const.e) * 1e18


def log_law(voltage, phi, alpha, beta):
    upper = np.logaddexp(0, alpha * (phi - beta * voltage))
    lower = np.logaddexp(0, alpha * (phi + (1 - beta) * voltage))
    return G0 * (voltage + (upper - lower) / alpha)


def direct_current(voltage, phi, alpha, beta):
    value = quad(lambda energy: expit(alpha * (energy - phi)),
                 -(1 - beta) * voltage, beta * voltage,
                 epsabs=1e-13, epsrel=1e-11, limit=200)[0]
    return G0 * value


def thermal_current(voltage, phi, alpha, beta, thermal_energy):
    energy = np.linspace(-3, 5, 40001)
    occupied_left = expit((beta * voltage - energy) / thermal_energy)
    occupied_right = expit((-(1 - beta) * voltage - energy)
                           / thermal_energy)
    integrand = expit(alpha * (energy - phi)) * (
        occupied_left - occupied_right)
    return G0 * trapezoid(integrand, energy)


def transmission(energy, potential, kinetic, half_length):
    """Solve the wave equation, matching to WKB waves at both ends."""
    def wave_number(z):
        return np.sqrt((energy - potential(z)) / kinetic)

    def right_moving_wave(z):
        step = 1e-4
        k = wave_number(z)
        slope = (wave_number(z + step) - wave_number(z - step)) / (2 * step)
        value = 1 / np.sqrt(k)
        return value, (1j * k - slope / (2 * k)) * value

    value, derivative = right_moving_wave(half_length)
    solution = solve_ivp(
        lambda z, y: [y[1], -(energy - potential(z)) / kinetic * y[0]],
        (half_length, -half_length), [complex(value), complex(derivative)],
        method="DOP853", rtol=1e-9, atol=1e-11)
    assert solution.success
    psi, psi_derivative = solution.y[:, -1]
    value, derivative = right_moving_wave(-half_length)
    incident = (psi * np.conj(derivative)
                - psi_derivative * np.conj(value)) / (-2j)
    return 1 / abs(incident)**2


def solved_current(voltage, potential, kinetic, half_length):
    """Zero-temperature current for symmetric chemical potentials."""
    nodes, weights = np.polynomial.legendre.leggauss(12)
    values = [transmission(voltage * node / 2, potential, kinetic,
                           half_length) for node in nodes]
    return G0 * voltage / 2 * np.dot(weights, values)


def throat_parameters(radius, wall_radius, band_depth, mass_ratio):
    kinetic = kinetic_constant(mass_ratio)
    level = kinetic * J_ZERO**2 / radius**2
    kappa = level / (radius * wall_radius)
    quantum = 2 * np.sqrt(kinetic * kappa)
    return level, level - band_depth, kappa, quantum, 2 * np.pi / quantum


def radial_ground(kinetic, outer_radius, potential, points):
    """Lowest rotationally symmetric disc level by finite differences."""
    step = outer_radius / (points + 0.5)
    rho = (np.arange(points) + 0.5) * step
    edge = np.arange(1, points) * step
    diagonal = 2 * kinetic / step**2 + potential(rho)
    off_diagonal = -kinetic * edge / (step**2 * np.sqrt(rho[:-1] * rho[1:]))
    return eigh_tridiagonal(diagonal, off_diagonal, eigvals_only=True,
                            select="i", select_range=(0, 0))[0]


def finite_wall_level(radius, wall_height, kinetic):
    def matching(energy):
        inside = np.sqrt(energy / kinetic) * radius
        outside = np.sqrt((wall_height - energy) / kinetic) * radius
        return (inside * jv(1, inside) * kv(0, outside)
                - outside * kv(1, outside) * jv(0, inside))
    top = min(wall_height * (1 - 1e-10), kinetic * J_ZERO**2 / radius**2)
    return brentq(matching, 1e-7, top)


# Rough parameters for a leaky HfO2 filament.
mass_ratio = 0.4
radius = 0.6
wall_radius = 2.0
band_depth = 1.0
beta = 0.5
bias = 0.5
temperature = 300.0
wall_height = 3.0
optical_permittivity = 4.0
kinetic = kinetic_constant(mass_ratio)
level, phi, kappa, quantum, alpha = throat_parameters(
    radius, wall_radius, band_depth, mass_ratio)


def throat_radius(z):
    return radius + z**2 / (2 * wall_radius)


def true_subband(z):
    return kinetic * J_ZERO**2 / throat_radius(z)**2 - band_depth


def parabola(z):
    return phi - kappa * z**2


# Transverse level and curvature.
disc_level = radial_ground(kinetic, radius, lambda r: 0 * r, 1500)
assert abs(disc_level / level - 1) < 1e-4
step = 1e-3
numerical_kappa = -(true_subband(step) - 2 * true_subband(0)
                    + true_subband(-step)) / (2 * step**2)
assert abs(numerical_kappa / kappa - 1) < 1e-4

# Exact parabolic transmission; finite matching distance limits accuracy.
transmission_errors = []
for epsilon in (-0.8, -0.3, 0.0, 0.5):
    solved = transmission(phi + epsilon * quantum, parabola, kinetic, 6.0)
    formula = expit(2 * np.pi * epsilon)
    gamma_form = (abs(gamma(0.5 - 1j * epsilon))**2
                  * np.exp(np.pi * epsilon) / (2 * np.pi))
    transmission_errors.append(abs(solved / formula - 1))
    assert abs(solved / formula - 1) < 1e-3
    assert abs(solved / gamma_form - 1) < 1e-3

# Logarithmic law, including reverse bias and an open channel.
for test_phi in (-0.4, phi, 1.2):
    for test_beta in (0.0, 0.3, 0.5, 1.0):
        for test_voltage in (-0.8, 0.2, 1.5):
            direct = direct_current(test_voltage, test_phi, alpha, test_beta)
            closed = log_law(test_voltage, test_phi, alpha, test_beta)
            assert abs(direct - closed) < 1e-8 + 1e-8 * abs(direct)
model_current = log_law(bias, phi, alpha, beta)
wave_current = solved_current(bias, parabola, kinetic, 6.0)
assert abs(wave_current / model_current - 1) < 1e-3

# Limiting laws, compared with direct integrals.
conductance = G0 / (1 + np.exp(alpha * phi))
small_voltage = 1e-4
assert abs(direct_current(small_voltage, phi, alpha, beta)
           / small_voltage / conductance - 1) < 1e-5
deep_phi = 1.5
deep_law = (2 * G0 / alpha * np.exp(-alpha * deep_phi)
            * np.sinh(alpha * bias / 2))
deep_direct = direct_current(bias, deep_phi, alpha, 0.5)
assert abs(deep_direct / deep_law - 1) < 1e-3
for test_beta in (0.5, 0.7):
    high_direct = direct_current(4.0, phi, alpha, test_beta)
    assert abs(high_direct / (G0 * (test_beta * 4.0 - phi)) - 1) < 1e-4
high_slope = (direct_current(4.1, phi, alpha, 0.7)
              - direct_current(3.9, phi, alpha, 0.7)) / (0.2 * G0)
assert abs(high_slope - 0.7) < 1e-4

# Barrier width at the Fermi level.
barrier_width = 2 * brentq(parabola, 0, 3)
mass = mass_ratio * const.m_e
width_formula = (const.hbar * alpha / (const.e * np.pi)
                 * np.sqrt(2 * phi * const.e / mass) * 1e9)
assert abs(barrier_width / width_formula - 1) < 1e-8

# Thermal enhancement.
thermal_energy = const.k * temperature / const.e
thermal_argument = np.pi * alpha * thermal_energy
thermal_factor = thermal_argument / np.sin(thermal_argument)
deep_thermal = thermal_current(bias, deep_phi, alpha, beta, thermal_energy)
assert abs(deep_thermal / deep_direct / thermal_factor - 1) < 1e-3
warm_current = thermal_current(bias, phi, alpha, beta, thermal_energy)

# Diagonal adiabatic correction from the radius derivative of the mode.
def normalized_mode(distance, disc_radius):
    return jv(0, J_ZERO * distance / disc_radius) / (
        np.sqrt(np.pi) * disc_radius * jv(1, J_ZERO))


def mode_derivative(distance):
    return (normalized_mode(distance, 1 + 1e-4)
            - normalized_mode(distance, 1 - 1e-4)) / 2e-4


mode_coefficient = quad(
    lambda r: 2 * np.pi * r * mode_derivative(r)**2, 0, 1)[0]
mode_formula = (2 * J_ZERO**2 / jv(1, J_ZERO)**2
                * quad(lambda r: r**3 * jv(1, J_ZERO * r)**2, 0, 1)[0] - 1)
assert abs(mode_coefficient / mode_formula - 1) < 1e-5


def corrected_subband(z):
    relative_slope = z / (wall_radius * throat_radius(z))
    return true_subband(z) + kinetic * mode_coefficient * relative_slope**2


subband_current = solved_current(bias, true_subband, kinetic, 12.0)
corrected_current = solved_current(bias, corrected_subband, kinetic, 12.0)

# Uniform force shifts a parabolic top; a finite drop is solved directly.
force = bias / barrier_width
top_shift = force**2 / (4 * kappa)
tilted_transmission = transmission(
    0.1, lambda z: parabola(z) - force * z, kinetic, 6.0)
assert abs(tilted_transmission
           / expit(alpha * (0.1 - phi - top_shift)) - 1) < 2e-3


def internal_drop(z):
    fraction = min(0.5, max(-0.5, z / barrier_width))
    return parabola(z) - bias * fraction


internal_current = solved_current(bias, internal_drop, kinetic, 6.0)

# Image energy midway between two metal planes.
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
image_lowering = coulomb * np.log(2) / (optical_permittivity * barrier_width)
image_integral = 0.5 * quad(
    lambda q: 1 - np.tanh(q * barrier_width / 2), 0, 60)[0]
assert abs(image_integral * coulomb / optical_permittivity
           / image_lowering - 1) < 1e-7
image_current = log_law(bias, phi - image_lowering, alpha, beta)

# The next two orbital subbands have angular numbers +1 and -1.
next_level = kinetic * J_NEXT**2 / radius**2
next_phi = next_level - band_depth
next_quantum = 2 * np.sqrt(kinetic * next_level / (radius * wall_radius))
next_current = 2 * log_law(bias, next_phi, 2 * np.pi / next_quantum, beta)

# Penetration into finite lateral walls.
finite_level = finite_wall_level(radius, wall_height, kinetic)
finite_grid_level = radial_ground(
    kinetic, 3.0, lambda r: np.where(r > radius, wall_height, 0.0), 3000)
assert abs(finite_level / finite_grid_level - 1) < 4e-3
equivalent_radius = brentq(
    lambda r: finite_wall_level(r, wall_height, kinetic) - level, 0.15, radius)
radius_step = 1e-4
level_slope = (
    finite_wall_level(equivalent_radius + radius_step, wall_height, kinetic)
    - finite_wall_level(equivalent_radius - radius_step, wall_height, kinetic)
) / (2 * radius_step)
finite_kappa = -level_slope / (2 * wall_radius)
finite_quantum = 2 * np.sqrt(kinetic * finite_kappa)
same_level_current = log_law(bias, phi, 2 * np.pi / finite_quantum, beta)
finite_slope = (
    finite_wall_level(radius + radius_step, wall_height, kinetic)
    - finite_wall_level(radius - radius_step, wall_height, kinetic)
) / (2 * radius_step)
same_radius_quantum = 2 * np.sqrt(
    kinetic * (-finite_slope / (2 * wall_radius)))
same_radius_current = log_law(
    bias, finite_level - band_depth, 2 * np.pi / same_radius_quantum, beta)

print("Rough HfO2 filament inputs")
print(f"effective mass / electron mass: {mass_ratio:.2f}")
print(f"hard-wall throat radius: {radius:.2f} nm")
print(f"wall curvature radius: {wall_radius:.2f} nm")
print(f"band bottom below Fermi level: {band_depth:.2f} eV")
print(f"beta: {beta:.2f}; temperature for correction: {temperature:.0f} K")
print(f"lateral wall height above band bottom: {wall_height:.2f} eV")
print(f"optical relative permittivity: {optical_permittivity:.1f}")
print("Derived parameters")
print(f"hbar^2/(2m): {kinetic:.5f} eV nm^2")
print(f"first zero of J0: {J_ZERO:.5f}")
print(f"throat level above band bottom: {level:.4f} eV")
print(f"barrier top Phi: {phi:.4f} eV")
print(f"barrier curvature kappa: {kappa:.4f} eV/nm^2")
print(f"hbar omega: {quantum:.4f} eV")
print(f"alpha: {alpha:.4f} 1/eV; alpha Phi: {alpha * phi:.4f}")
print(f"barrier width at Fermi level: {barrier_width:.4f} nm")
print(f"conductance quantum G0: {G0:.4f} uS")
print(f"zero-bias conductance: {conductance:.4f} uS")
print(f"zero-bias transmission: {conductance / G0:.5f}")
for voltage in (0.1, 0.25, 0.5, 1.0):
    print(f"model current at {voltage:.2f} V: "
          f"{log_law(voltage, phi, alpha, beta):.5f} uA")
print(f"wave-equation current at {bias:.2f} V: {wave_current:.5f} uA")
print(f"largest relative transmission error: {max(transmission_errors):.1e}")
print(f"high-bias slope / G0 for beta 0.7: {high_slope:.4f}")
print(f"Neglected effects at {bias:.2f} V: current / model current")
print(f"thermal energy: {thermal_energy:.5f} eV")
print(f"deep-tunnelling thermal factor: {thermal_factor:.4f}")
print(f"thermal current ratio: {warm_current / model_current:.4f}")
print(f"true subband ratio: {subband_current / model_current:.4f}")
print(f"diagonal mode coefficient: {mode_coefficient:.4f}")
print(f"subband plus diagonal correction ratio: "
      f"{corrected_current / model_current:.4f}")
print(f"field if bias drops over barrier: {10 * force:.3f} MV/cm")
print(f"uniform-force shift of barrier top: {top_shift:.4f} eV")
print(f"internal-drop ratio: {internal_current / model_current:.4f}")
print(f"image lowering, planar estimate: {image_lowering:.4f} eV")
print(f"image-force ratio: {image_current / model_current:.4f}")
print(f"next subband barrier top: {next_phi:.4f} eV")
print(f"next two orbital subbands ratio: {next_current / model_current:.2e}")
print(f"finite-wall throat level at same radius: {finite_level:.4f} eV")
print(f"finite-wall Phi at same radius: {finite_level - band_depth:.4f} eV")
print(f"finite-wall same-radius ratio: "
      f"{same_radius_current / model_current:.4f}")
print(f"finite-wall radius for same level: {equivalent_radius:.4f} nm")
print(f"finite-wall hbar omega at same level: {finite_quantum:.4f} eV")
print(f"finite-wall same-level ratio: "
      f"{same_level_current / model_current:.4f}")
for changed_radius in (0.55, 0.65):
    _, changed_phi, _, _, changed_alpha = throat_parameters(
        changed_radius, wall_radius, band_depth, mass_ratio)
    changed_current = log_law(bias, changed_phi, changed_alpha, beta)
    print(f"radius {changed_radius:.2f} nm: Phi {changed_phi:.4f} eV, "
          f"ratio {changed_current / model_current:.4f}")
changed_mass = 1.1 * mass_ratio
_, changed_phi, _, _, changed_alpha = throat_parameters(
    radius, wall_radius, band_depth, changed_mass)
changed_current = log_law(bias, changed_phi, changed_alpha, beta)
print(f"mass ratio {changed_mass:.2f}: Phi {changed_phi:.4f} eV, "
      f"current ratio {changed_current / model_current:.4f}")
print("every check passed")
```

Running it gives:

```
Rough HfO2 filament inputs
effective mass / electron mass: 0.40
hard-wall throat radius: 0.60 nm
wall curvature radius: 2.00 nm
band bottom below Fermi level: 1.00 eV
beta: 0.50; temperature for correction: 300 K
lateral wall height above band bottom: 3.00 eV
optical relative permittivity: 4.0
Derived parameters
hbar^2/(2m): 0.09525 eV nm^2
first zero of J0: 2.40483
throat level above band bottom: 1.5301 eV
barrier top Phi: 0.5301 eV
barrier curvature kappa: 1.2751 eV/nm^2
hbar omega: 0.6970 eV
alpha: 9.0146 1/eV; alpha Phi: 4.7789
barrier width at Fermi level: 1.2896 nm
conductance quantum G0: 77.4809 uS
zero-bias conductance: 0.6458 uS
zero-bias transmission: 0.00834
model current at 0.10 V: 0.06674 uA
model current at 0.25 V: 0.19672 uA
model current at 0.50 V: 0.65422 uA
model current at 1.00 V: 4.86871 uA
wave-equation current at 0.50 V: 0.65424 uA
largest relative transmission error: 2.8e-05
high-bias slope / G0 for beta 0.7: 0.7000
Neglected effects at 0.50 V: current / model current
thermal energy: 0.02585 eV
deep-tunnelling thermal factor: 1.0953
thermal current ratio: 1.0822
true subband ratio: 0.9010
diagonal mode coefficient: 2.2611
subband plus diagonal correction ratio: 0.7002
field if bias drops over barrier: 3.877 MV/cm
uniform-force shift of barrier top: 0.0295 eV
internal-drop ratio: 0.8369
image lowering, planar estimate: 0.1935 eV
image-force ratio: 4.8874
next subband barrier top: 2.8846 eV
next two orbital subbands ratio: 1.32e-05
finite-wall throat level at same radius: 0.8851 eV
finite-wall Phi at same radius: -0.1149 eV
finite-wall same-radius ratio: 42.0371
finite-wall radius for same level: 0.4003 nm
finite-wall hbar omega at same level: 0.6642 eV
finite-wall same-level ratio: 0.8469
radius 0.55 nm: Phi 0.8210 eV, ratio 0.1594
radius 0.65 nm: Phi 0.3038 eV, ratio 5.2798
mass ratio 0.44: Phi 0.3910 eV, current ratio 2.6156
every check passed
```
